\section*{When the isotropic elastic Green's function meets a cubic crystal}

Take an infinite, homogeneous, linear elastic body at rest under a point force at the origin. Repeated indices are summed, $G_{ms}$ is displacement $m$ per unit force $s$, and
\begin{equation}
C_{ijml}\,\partial_j\partial_l G_{ms}(\mathbf x)+\delta_{is}\delta(\mathbf x)=0,\qquad
G(\mathbf x)=\int\!\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot\mathbf x}\,G(\mathbf k).
\end{equation}
With $\mathbf n=\mathbf k/k$ and $(nn)_{im}=C_{ijml}n_jn_l$, assumed positive definite for every $\mathbf n$,
\begin{equation}
G(\mathbf k)=\frac{g(\mathbf n)}{k^2},\qquad g=(nn)^{-1}.
\end{equation}
Since $g(-\mathbf n)=g(\mathbf n)$ and $\int_0^\infty\cos(ka)\,dk=\pi\delta(a)$, the radial integral leaves a circle of unit vectors normal to $\mathbf x$:
\begin{equation}
G(\mathbf x)=\frac{1}{8\pi^2 r}\oint_{\mathbf n\perp\mathbf x} g(\mathbf n)\,d\varphi .
\end{equation}
This is $1/r$ times a function of direction.

\subsection*{Where isotropy enters}

For a cubic crystal with axes along the coordinates,
\begin{equation}
(nn)=C_{44}I+(C_{12}+C_{44})\,\mathbf n\mathbf n^T+H D,
\end{equation}
where $D=\mathrm{diag}(n_1^2,n_2^2,n_3^2)$ and $H=C_{11}-C_{12}-2C_{44}$. Averaging the stiffness tensor over all crystal orientations replaces $D$ by $(I+2\mathbf n\mathbf n^T)/5$. The isotropic model used here keeps this average, with $\bar\mu=C_{44}+H/5$ and $\bar\lambda=C_{12}+H/5$, and drops the rest:
\begin{equation}
g_0=\frac{1}{\bar\mu}\left[I-\frac{\mathbf n\mathbf n^T}{2(1-\bar\nu)}\right],\qquad
\bar\nu=\frac{\bar\lambda}{2(\bar\lambda+\bar\mu)}.
\end{equation}

\subsection*{The first correction}

Restore the dropped part, $HM$ with $M=D-(I+2\mathbf n\mathbf n^T)/5$. Expanding $(g_0^{-1}+HM)^{-1}$ to first order in $H$ at fixed $\bar\lambda,\bar\mu$ gives
\begin{equation}
g\approx g_0-H\,g_0Mg_0 .
\end{equation}
The correction also carries $1/k^2$, so it too falls as $1/r$. Distance does not restore isotropy.

Now push along $[001]$ and read the displacement along $[001]$ at a point straight ahead. On the circle $n_3=0$, so $g_0\mathbf e_3=\mathbf e_3/\bar\mu$ and $M_{33}=-1/5$. Hence
\begin{equation}
G_{33}\approx\frac{1}{4\pi\bar\mu r}\left(1+\frac{H}{5\bar\mu}\right).
\end{equation}
The full inverse has $g_{33}=1/C_{44}$ on this circle, which gives $G_{33}=1/(4\pi C_{44}r)$.

\subsection*{Size in NaCl}

Compiled values at 300 K (X. Wang et al. 2016) are $C_{11}=49.5$, $C_{12}=13.11$ and $C_{44}=12.66$ GPa. They give $H=11.1$ GPa, $\bar\mu=14.9$ GPa and a Zener ratio $2C_{44}/(C_{11}-C_{12})=0.696$. A ratio below 1 means $H>0$, so the crystal yields more along this line than the isotropic model predicts. The first correction is $+14.9$\%; the full change is $+17.5$\%.

The sign depends on direction. For $\mathbf k\parallel[110]$ and displacement along $[1\bar10]$, $M$ contributes $+3/10$, and the Fourier component changes by $-3H/(10\bar\mu)$, or $-22.3$\%. The full inverse, $2/(C_{11}-C_{12})$, gives $-18.3$\%. One isotropic shear modulus therefore cannot match both responses.